# Field penetration and exchange-driven negative compressibility of a two-dimensional electron gas, part 2

A gate at $z=-d_1$ applies a field $E_0$ to a thin electron gas at $z=0$. A field $E_p$ passes on to a detector layer at $z=d_2$, and none passes below it. Fields are $z$ components, $\phi$ is the potential, an electron has charge $-e$, and the permittivity $\varepsilon$ is uniform. Layers 1 (gas) and 2 (detector) have densities $n_1,n_2$ per area. The chemical potential $\mu$ excludes $\phi$; with $g$ the internal energy per area, $g'=\mu$. Each layer has a length

$$\lambda=\frac{\varepsilon}{e^2}\frac{d\mu}{dn}.$$

Balance of potentials gave

$$d_2\,\delta E_p=\lambda_1(\delta E_0-\delta E_p)-\lambda_2\,\delta E_p ,$$

$$P=\frac{\delta E_p}{\delta E_0}=\frac{\lambda_1}{d_2+\lambda_1+\lambda_2}.$$

Minimizing the total energy gave the same $P$, with stability at fixed $E_0$ if $d_2+\lambda_1+\lambda_2>0$.

For an unpolarized gas of mass $m$ at zero temperature, $k_F=\sqrt{2\pi n}$ and $dk_F/dn=\pi/k_F$. Two electrons of equal spin in plane waves on an area $A$ have the pair density

$$\frac1{A^2}\left[1-\cos\big((\mathbf k-\mathbf k')\cdot(\mathbf r_1-\mathbf r_2)\big)\right].$$

The cosine term gives exchange. A charge wave $\sigma\cos qx$ has the potential $\phi_0\cos(qx)\,e^{-q|z|}$ and the field jump $2q\phi_0\cos qx$, so $v(q)=e^2/(2\varepsilon q)$. A momentum integral of $v(q)$ at the Fermi edge gave

$$\mu_x=-\frac{e^2k_F}{2\pi^2\varepsilon},\qquad \lambda_x=-\frac1{2\pi k_F}.$$

With the kinetic part $a/4$,

$$\lambda=\frac a4-\frac1{2\pi k_F},\qquad a=\frac{4\pi\varepsilon\hbar^2}{me^2}.$$

This changes sign at $n_c=2/(\pi^3a^2)$, where $r_s=1/(a\sqrt{\pi n})\approx2.22$.

The non-polar GaN/AlGaN example has $m=0.20$ electron masses, relative permittivity 10, $n_1=4.0\times10^{11}\ \mathrm{cm^{-2}}$, $n_2=8.0\times10^{12}\ \mathrm{cm^{-2}}$ and $d_1=d_2=20$ nm. Then $a=2.646$ nm, $k_F=0.1585\ \mathrm{nm^{-1}}$, $\lambda_1=-0.342$ nm, $\lambda_2=0.437$ nm, $P=-0.0170$ and $n_c=9.2\times10^{11}\ \mathrm{cm^{-2}}$. The applied field step is 2.0 kV/cm.

**Energy of the gas.** The kinetic energy per area is

$$2\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{\hbar^2k^2}{2m}=\frac{\hbar^2}{2\pi m}\int_0^{k_F}k^3dk=\frac{\hbar^2k_F^4}{8\pi m}=\frac{\pi\hbar^2n^2}{2m}.$$

Its second derivative is $\pi\hbar^2/m$, which gives $a/4$ again.

For exchange, sum the cosine term of the pair density over all occupied pairs of equal spin. The sum of plane waves over the filled disc, for both spins together, is the one-particle density matrix

$$\rho(r)=2\int_{k<k_F}\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\mathbf r}.$$

Each spin contributes $\rho/2$, and the double sum over pairs gives $\rho^2/4$ per spin. With $1/2$ against double counting and 2 for spin, the exchange energy per area is

$$g_x=-\frac12\cdot2\int_0^\infty2\pi r\,dr\;\frac{e^2}{4\pi\varepsilon r}\,\frac{\rho(r)^2}{4}=-\frac{e^2}{8\varepsilon}\int_0^\infty\rho(r)^2\,dr .$$

To evaluate the integral, put $\mathbf r$ along one axis and let $k_Fu$ be the component of $\mathbf k$ along it. At each $u$ the disc has the width $2k_F\sqrt{1-u^2}$, so

$$\rho(r)=\frac{k_F^2}{\pi^2}\int_{-1}^{1}\sqrt{1-u^2}\;e^{iuk_Fr}\,du .$$

At $r=0$ the integral is $\pi/2$ and $\rho=k_F^2/(2\pi)=n$, as it must be. Parseval's theorem for the variable $x=k_Fr$ gives

$$\int_{-\infty}^{\infty}\left|\int_{-1}^{1}\sqrt{1-u^2}\,e^{iux}du\right|^2dx=2\pi\int_{-1}^{1}(1-u^2)\,du=\frac{8\pi}{3}.$$

The integrand is even in $x$, so the half line contributes $4\pi/3$. With $dr=dx/k_F$,

$$\int_0^\infty\rho^2dr=\frac{k_F^4}{\pi^4}\,\frac1{k_F}\,\frac{4\pi}{3}=\frac{4k_F^3}{3\pi^3},\qquad g_x=-\frac{e^2k_F^3}{6\pi^3\varepsilon}.$$

Differentiation with $dk_F/dn=\pi/k_F$ yields

$$\mu_x=-\frac{e^2}{6\pi^3\varepsilon}\,3k_F^2\,\frac{\pi}{k_F}=-\frac{e^2k_F}{2\pi^2\varepsilon},$$

the value found at the Fermi edge. A second differentiation gives $\lambda_x=-1/(2\pi k_F)$.

The energy shows why the sign is negative. Electrons of equal spin avoid one another over a distance of order $1/k_F$, which lowers the energy per electron by an amount proportional to $k_F$, or $\sqrt n$. The energy per area then varies as $-n^{3/2}$. This function has negative curvature, while the kinetic energy has positive curvature, and $\lambda$ measures the sum.

**What each derivation assumes.** The balance of potentials needs a chemical potential for each layer, but not an energy minimum. It applies to any stationary state and cannot say whether that state is stable. The energy route needs an energy function and gives the stability condition. Neither formula for $P$ assumes exchange: any $\mu(n)$, calculated or measured, may be inserted.

The two calculations of $\mu_x$ both use plane waves filled to a sharp edge and count the interaction to first order. The momentum integral accepts a changed interaction $v(q)$, as is needed for a thick layer or nearby gates. The density matrix accepts thermal occupations. Both leave out correlation, and both derivations assume a uniform gas and no correlation between the layers. Agreement between them confirms the algebra, not these shared assumptions.

**Finite thickness.** Let $w(z)$ be the normalized density profile across the gas, with its centroid at $z=0$. A slice at $z'$ adds the field $(\delta E_0-\delta E_p)w(z')dz'$ above itself. The potential change at $z$, relative to the detector, is

$$\delta E_p(d_2-z)+(\delta E_0-\delta E_p)\int_z^\infty w(z')(z'-z)\,dz' .$$

To first order the subband edge shifts by $-e$ times the average of the potential change over $w(z)$. The first term averages to $d_2\delta E_p$. In the second, $z'-z$ counts when it is positive; by symmetry between $z$ and $z'$ this is half the mean distance $s=\langle|z-z'|\rangle$. The balance of potentials becomes

$$d_2\,\delta E_p+\frac s2(\delta E_0-\delta E_p)=\lambda_1(\delta E_0-\delta E_p)-\lambda_2\,\delta E_p .$$

Thickness therefore replaces $\lambda_1$ by $\lambda_1-s/2$. This term is classical and negative. If the profile were rigid, it would reverse the field without exchange and correlation as soon as $s>a/2$. A real profile shifts with the field, which weakens the effect, so a somewhat larger $s$ is needed. The reversal can still occur in wider wells, and a reversed field alone therefore does not prove exchange.

For a well 3 nm wide with barriers of 0.40 eV, $s=1.00$ nm, and $a/4-s/2=0.160$ nm. A self-consistent Schrödinger–Poisson calculation without exchange gave 0.171 nm. The difference of 0.011 nm contains the change of the profile, which the formula omits, and numerical error; the two were not separated. The sign stays positive, so thickness alone does not reverse the field here.

Thickness also weakens exchange, because a charge wave at height $z'$ acts at $z$ with the factor $e^{-q|z-z'|}$. Averaged over the fixed profile, this changes $\lambda_x$ from $-1.004$ to $-0.798$ nm. The gate and detector, treated as ideal metal planes, screen the interaction further. The potential of a charge wave must vanish on both planes, which replaces the field jump $2q\phi_0$ by $q\phi_0(\coth qd_1+\coth qd_2)$. Multiplying the thickness factor by the resulting gate factor, an approximation for a layer thin beside $d_1$ and $d_2$, gives $\lambda_x=-0.788$ nm.

**Correlation and spin.** The Tanatar–Ceperley fit for a thin gas adds $-0.154$ nm. The combined estimate is

$$\lambda_1\approx0.171-0.788-0.154=-0.77\ \mathrm{nm},\qquad P\approx-0.039 .$$

The magnitude of $P$ is 2.3 times that of the ideal thin model. This is an estimate, since the correlation of a thick, gated layer differs from that of a thin one. Without exchange the same sum would be $+0.017$ nm, positive but too close to zero for its sign to be trusted.

At this density, $r_s=3.4$, exchange alone would favour full spin polarization by 1.6 meV per electron. With correlation the unpolarized state is lower by 1.0 meV, which supports the choice made here. A polarized gas has the Fermi wavenumber $\sqrt2\,k_F$ and half the density of states. Its kinetic length is $a/2$ and its exchange length $-\sqrt2/(2\pi k_F)$, with sum $-0.097$ nm. In this thin model without correlation the reversal would survive at this density, but it would be weaker. The polarized length changes sign at $k_Fa=\sqrt2/\pi$, that is, at $r_s=\pi$ or $n_c/2=4.6\times10^{11}\ \mathrm{cm^{-2}}$; between $n_c/2$ and $n_c$ a polarized gas would show no reversal. For the unpolarized gas the negative correlation term moves the sign change to a density above $n_c$.

**Temperature.** For a gas without interaction, integration of the thermal occupation over the constant density of states gives $n=(m k_BT/\pi\hbar^2)\ln(1+e^{\mu/k_BT})$. With $E_F=\pi\hbar^2n/m$ this is $\mu=k_BT\ln(e^{E_F/k_BT}-1)$, and

$$\lambda_{\rm kin}=\frac a4\,\frac1{1-e^{-E_F/k_BT}} .$$

This grows as $T$ rises above $E_F/k_B$. Here $E_F=4.8$ meV. With first-order exchange evaluated for thermal occupations, the thin model gives $\lambda_1=-0.34$ nm at 4 K, a change of sign near 72 K, and $+3.1$ nm at 300 K. Thickness and correlation are not included in these three values.

**Beside real devices.** A GaN transistor in its conducting state has a sheet density of roughly $10^{13}\ \mathrm{cm^{-2}}$ and usually works at or above room temperature. The example's upper channel is far below that density and describes a cooled structure near pinch-off. Common GaN transistors are also grown in a polar direction. Their polarization charges are fixed and drop out of the increments, but they change the profile and thus $s$. Low temperature is essential: at 300 K the thin model gives a positive $\lambda_1$ and no reversal. Uniform density is a second assumption. For an assumed low-temperature mobility of 20,000 cm²/Vs, the transport time $\tau$ gives $\hbar/\tau=0.29$ meV, small beside $E_F$. This mobility is optimistic: it is typical of good polar structures, narrow non-polar wells commonly show far lower values, and $\hbar/\tau$ reaches $E_F$ at about 1200 cm²/Vs, where the picture of plane waves filled to a sharp edge fails. The level broadening can be larger than $\hbar/\tau$, because scattering through small angles broadens the levels but hardly lowers the mobility. Slow variations of density near pinch-off are not described by this estimate either and have not been sized. They could mix regions with either sign of $\lambda_1$.

Some other omissions are small for these numbers. The anisotropic permittivity of GaN changes the exchange term by at most about 4 %. The next level lies 236 meV above the ground level, and the tunnelling factor for a barrier of the full length $d_2$ is about $10^{-22}$. The real barrier is somewhat shorter, because the layers have a width, but tunnelling remains negligible. The field of the gas charge is 0.07 MV/cm, against a rough breakdown field of 3 MV/cm. The detector holds twenty times this charge. Ended on one side only, its field would be 1.45 MV/cm, about half the breakdown field, and would use up a barrier of 0.40 eV within 2.8 nm, so its donors must lie close to it. The numerical output below lists the values in full.

## Computed results

```
effective mass 0.20 m_e, relative permittivity 10.0
gas density 4.00e+11 cm^-2, detector 8.00e+12 cm^-2
gate distance d1 20.0 nm, detector distance d2 20.0 nm
well width 3.0 nm, barrier 0.40 eV
effective Bohr radius a 2.6459 nm
effective Rydberg 27.21 meV
Fermi wavenumber 0.1585 nm^-1
r_s of gas 3.372
Fermi energy 4.788 meV
kinetic length a/4 0.6615 nm
exchange length, formula -1.0039 nm
exchange length, quadrature -1.0041 nm
gas length L1 -0.3425 nm, detector length L2 0.4370 nm
critical density, formula 9.2138e+11 cm^-2
critical density, quadrature 9.2165e+11 cm^-2
critical r_s 2.2214
penetration ratio, formula -0.017042
penetration ratio, energy minimum -0.017042
penetration ratio without exchange in gas 0.03135
applied field step 2.000 kV/cm
penetrated field step -34.08 V/cm
gas density step 1.1241e+10 cm^-2
density step for perfect screening 1.1053e+10 cm^-2
gate voltage step 3.9303 mV
density 2.0e+11 cm^-2: L1 -0.7583 nm, ratio -0.03853
density 6.0e+11 cm^-2: L1 -0.1582 nm, ratio -0.00780
density 1.0e+12 cm^-2: L1 0.0265 nm, ratio 0.00130
density 2.0e+12 cm^-2: L1 0.2125 nm, ratio 0.01029
mean electron separation across layer s 1.0026 nm
a/4 - s/2 0.1602 nm
Schroedinger-Poisson length, no exchange 0.1712 nm
exchange length with gate screening only -0.9934 nm
exchange length with thickness only -0.7980 nm
exchange length with thickness and gates -0.7880 nm
correlation length, thin-gas fit -0.1539 nm
combined estimate of L1 -0.7708 nm
combined estimate of penetration ratio -0.03920
L1 if fully spin polarized, exchange only -0.0968 nm
polarized minus unpolarized, exchange only -1.619 meV
polarized minus unpolarized, with correlation 1.019 meV
L1 at 4 K -0.3395 nm, at 300 K 3.1316 nm
temperature where L1 changes sign 72.1 K
exchange change from dielectric anisotropy, up to 4.4 %
rough mobility 20000 cm2/Vs, level broadening 0.289 meV
next level above ground level 236 meV
log10 of tunnelling factor to detector -22.1
field of gas charge 0.0724 MV/cm, rough breakdown 3.0 MV/cm
```
